# Bloch-Zener Reconstruction of a Wave Packet in a Tilted Dimerized Chain: verification in Python

```python
# Bloch-Zener reconstruction in a tilted dimerized chain.
# Result under test: the Wannier-Stark levels are f/2 +- eps + 2 f m, with
#   cos(pi eps/f) = v_z,  V(pi) = v0 + i v.sigma,  V' = (i/f) h(theta) V,
#   h = -2 J cos(theta) sigma_x + 2 delta sin(theta) sigma_y,
# and every state returns after s Bloch periods when eps/f = r/s.
# J: mean hopping; delta: half the difference of strong and weak hopping;
# f: energy step per site of the tilt; theta: wavenumber times site spacing.
# Units: energy J = 1, length = site spacing, time hbar/J.
import numpy as np
from scipy.linalg import expm, eigh
from scipy.optimize import brentq
from scipy.special import ellipe, loggamma, jv
from scipy.integrate import quad

J = 1.0
delta = 0.1
width = 8.0
sites = np.arange(-160, 160)


def loop_vector(f, d, steps=4096):
    """Components v0, vx, vy, vz of V(pi), fourth-order Magnus product."""
    h = np.pi / steps
    mid = (np.arange(steps) + 0.5) * h
    t1, t2 = mid - h * np.sqrt(3) / 6, mid + h * np.sqrt(3) / 6
    x1, y1 = -2 * J * np.cos(t1), 2 * d * np.sin(t1)
    x2, y2 = -2 * J * np.cos(t2), 2 * d * np.sin(t2)
    wx, wy = h * (x1 + x2) / (2 * f), h * (y1 + y2) / (2 * f)
    wz = -np.sqrt(3) / 6 * (h / f) ** 2 * (x2 * y1 - y2 * x1)
    w = np.sqrt(wx**2 + wy**2 + wz**2)
    c, s = np.cos(w), np.sin(w) / w
    m = np.empty((steps, 2, 2), complex)
    m[:, 0, 0] = c + 1j * s * wz
    m[:, 1, 1] = c - 1j * s * wz
    m[:, 0, 1] = s * (1j * wx + wy)
    m[:, 1, 0] = s * (1j * wx - wy)
    while len(m) > 1:
        m = m[1::2] @ m[0::2]
    v = m[0]
    return v[0, 0].real, v[0, 1].imag, v[0, 1].real, v[0, 0].imag


def ladder_eps(f, d):
    return f * np.arccos(np.clip(loop_vector(f, d)[3], -1, 1)) / np.pi


def chain(f, d):
    bond = np.where(sites[:-1] % 2 == 0, J + d, J - d)
    return np.diag(f * sites) - np.diag(bond, 1) - np.diag(bond, -1)


def mean_band(d):
    return 4 * J * ellipe(1 - (d / J) ** 2) / np.pi


def landau_zener(f, d):
    return np.exp(-2 * np.pi * d**2 / (J * f))


def stokes_phase(f, d):
    g = d**2 / (J * f)
    return np.pi / 4 + g * (np.log(g) - 1) + loggamma(1 - 1j * g).imag


def semiclassical_cos(f, d):
    phase = np.pi * mean_band(d) / f + stokes_phase(f, d)
    return np.sqrt(1 - landau_zener(f, d)) * np.cos(phase)


def check_ladders(f, d):
    """Compare central levels of the finite chain with both ladders."""
    levels = np.linalg.eigvalsh(chain(f, d))
    eps = ladder_eps(f, d)
    rungs = f / 2 + 2 * f * np.arange(-30, 31)
    law = np.sort(np.concatenate([rungs + eps, rungs - eps]))
    gap = np.abs(levels[:, None] - law[None, :])
    err = max(gap[np.abs(levels) < 3 * f].min(axis=1).max(),
              gap[:, np.abs(law) < 3 * f].min(axis=0).max())
    assert err < 1e-8
    return levels[levels > 0][:4], err


def tuned_field(ratio):
    """Field nearest 0.1 at which eps/f equals the given ratio."""
    target = np.cos(np.pi * ratio)
    grid = np.arange(0.088, 0.1121, 0.0002)
    val = np.array([loop_vector(f, delta)[3] - target for f in grid])
    idx = np.where(val[:-1] * val[1:] < 0)[0]
    roots = [brentq(lambda f: loop_vector(f, delta)[3] - target,
                    grid[i], grid[i + 1], xtol=1e-14) for i in idx]
    best = min(roots, key=lambda f: abs(f - 0.1))
    approx = brentq(lambda f: semiclassical_cos(f, delta) - target,
                    best - 0.0008, best + 0.0008, xtol=1e-14)
    return best, approx


# Limits and ingredients of the ladder formula
f_test = 0.37
assert abs(loop_vector(f_test, J)[3]
           - np.cos(np.pi * np.sqrt(4 * J**2 + f_test**2 / 4) / f_test)) < 1e-8
weak = 1e-3
assert abs(loop_vector(0.5, weak)[3]
           + 2 * np.pi * weak / 0.5 * jv(1, 4 * J / 0.5)) < 1e-5
band_integral = quad(lambda t: 2 * np.sqrt((J * np.cos(t))**2
                     + (delta * np.sin(t))**2), 0, np.pi,
                     points=[np.pi / 2])[0] / np.pi
assert abs(band_integral - mean_band(delta)) < 1e-8
check_ladders(0.13, 0.3)

print("J = %.1f, delta = %.2f J, minigap = %.2f J" % (J, delta, 4 * delta))
print("packet rms width = %.1f sites, chain = %d sites" % (width, len(sites)))
print("mean upper-band energy = %.5f J" % mean_band(delta))
print("f/J | P exact | P Landau-Zener | cos exact | cos semiclassical")
for f in (0.05, 0.1, 0.2):
    v0, vx, vy, vz = loop_vector(f, delta)
    assert abs(vx) < 1e-8
    # leading-order semiclassics: errors of order f/J times small factors
    assert abs(v0**2 - landau_zener(f, delta)) < 0.02
    assert abs(vz - semiclassical_cos(f, delta)) < 0.03
    print("%.2f | %.4f | %.4f | %.4f | %.4f" % (
        f, v0**2, landau_zener(f, delta), vz, semiclassical_cos(f, delta)))

# Initial states: a lower-band Gaussian at k = 0 and a random local state
band_e, band_v = eigh(chain(0.0, delta))
low = band_v[:, band_e < 0]
lower = low @ low.T
packet = lower @ np.exp(-sites**2 / (4 * width**2)).astype(complex)
packet /= np.linalg.norm(packet)
rng = np.random.default_rng(5)
noise = np.where(np.abs(sites) <= 10, rng.normal(size=len(sites))
                 + 1j * rng.normal(size=len(sites)), 0)
noise /= np.linalg.norm(noise)


def mean_site(state):
    p = np.abs(state)**2
    return (p @ sites) / p.sum()


# Reconstruction after two Bloch periods
f2, f2_sc = tuned_field(1 / 2)
assert abs(f2_sc / f2 - 1) < 1e-3
period = np.pi / f2
P = loop_vector(f2, delta)[0]**2
levels, err = check_ladders(f2, delta)
print("RATIO 1/2: f = %.7f J, semiclassical %.7f J" % (f2, f2_sc))
print("Bloch period = %.4f hbar/J" % period)
print("P exact = %.4f, Landau-Zener = %.4f" % (P, landau_zener(f2, delta)))
print("Stokes phase = %.4f rad" % stokes_phase(f2, delta))
edge = np.arcsin(np.sqrt(P)) / np.pi
print("reachable r/s at this P: %.4f to %.4f" % (edge, 1 - edge))
print("chain levels (J): " + " ".join("%.6f" % e for e in levels))
print("largest ladder mismatch = %.1e J" % err)
quarter = expm(-1j * chain(f2, delta) * period / 4)
psi, rnd = packet.copy(), noise.copy()
print("t/T_B | lower-band population | mean site | return probability")
for q in range(9):
    if q:
        psi, rnd = quarter @ psi, quarter @ rnd
    low_part = lower @ psi
    pop = np.linalg.norm(low_part)**2
    back = abs(np.vdot(packet, psi))**2
    print("%.2f | %.4f | %.3f | %.6f" % (q / 4, pop, mean_site(psi), back))
    assert np.sum(np.abs(psi[:20])**2) + np.sum(np.abs(psi[-20:])**2) < 1e-10
    if 0 < q < 8:
        assert back < 0.9
    if q == 1:
        path = (-2 * J + 2 * np.sqrt((J**2 + delta**2) / 2)) / f2
        print("  semiclassical site at T_B/4 = %.3f" % path)
        assert abs(mean_site(psi) - path) < 0.3
    if q == 4:
        n_low, n_up = mean_site(low_part), mean_site(psi - low_part)
        assert abs(1 - pop - P) < 0.01
        # the predicted centres neglect the packet's wavenumber spread and the
        # wavenumber dependence of the tunnelling phase: a fraction of a site
        assert abs(n_low) < 0.5 and abs(n_up + 4 * J / f2) < 0.5
print("at T_B: lower part at site %.3f, upper part at %.3f" % (n_low, n_up))
print("predicted upper part: site %.3f" % (-4 * J / f2))
for start, end in ((packet, psi), (noise, rnd)):
    assert abs(np.vdot(start, end) - (-1j)**2 * (-1)) < 1e-6
print("random state, return at 2 T_B = %.8f" % abs(np.vdot(noise, rnd))**2)

# Reconstruction after three Bloch periods
f3, f3_sc = tuned_field(1 / 3)
assert abs(f3_sc / f3 - 1) < 1e-3
levels, err = check_ladders(f3, delta)
print("RATIO 1/3: f = %.7f J, semiclassical %.7f J" % (f3, f3_sc))
print("Bloch period = %.4f hbar/J" % (np.pi / f3))
print("P exact = %.4f" % loop_vector(f3, delta)[0]**2)
print("chain levels (J): " + " ".join("%.6f" % e for e in levels))
step = expm(-1j * chain(f3, delta) * np.pi / f3)
psi, rnd = packet.copy(), noise.copy()
for s in (1, 2, 3):
    psi, rnd = step @ psi, step @ rnd
    back = abs(np.vdot(packet, psi))**2
    print("return probability at %d T_B = %.6f" % (s, back))
    if s < 3:
        assert back < 0.9
for start, end in ((packet, psi), (noise, rnd)):
    assert abs(np.vdot(start, end) - (-1j)**3 * (-1)) < 1e-6

# Field one per cent above the first tuned value: return at 2 T_B incomplete
fm = 1.01 * f2
angle = np.pi * ladder_eps(fm, delta) / fm
P = loop_vector(fm, delta)[0]**2
energy, vec = eigh(chain(fm, delta))
plus = np.sin(np.pi * (energy - fm / 2) / fm) > 0
w_plus = np.sum(np.abs(vec.T @ packet)[plus]**2)
print("DETUNED: f = %.7f J, eps/f = %.5f" % (fm, angle / np.pi))
print("P exact = %.4f, plus-ladder weight = %.4f" % (P, w_plus))
print("s | upper population | its law | return probability | its law")
step = expm(-1j * chain(fm, delta) * np.pi / fm)
psi = packet.copy()
for s in range(1, 5):
    psi = step @ psi
    upper = 1 - np.linalg.norm(lower @ psi)**2
    upper_law = P * (np.sin(s * angle) / np.sin(angle))**2
    back = abs(np.vdot(packet, psi))**2
    back_law = 1 - 4 * w_plus * (1 - w_plus) * np.sin(s * angle)**2
    print("%d | %.4f | %.4f | %.6f | %.6f" % (
        s, upper, upper_law, back, back_law))
    # population law holds for a packet narrow in wavenumber (wide in space);
    # return law is exact
    assert abs(upper - upper_law) < 0.02
    assert abs(back - back_law) < 1e-6

print("every check passed")
```

It prints:

```
J = 1.0, delta = 0.10 J, minigap = 0.40 J
packet rms width = 8.0 sites, chain = 320 sites
mean upper-band energy = 1.29360 J
f/J | P exact | P Landau-Zener | cos exact | cos semiclassical
0.05 | 0.2832 | 0.2846 | 0.8464 | 0.8455
0.10 | 0.5314 | 0.5335 | -0.6492 | -0.6501
0.20 | 0.7331 | 0.7304 | -0.2641 | -0.2553
RATIO 1/2: f = 0.0970019 J, semiclassical 0.0969820 J
Bloch period = 32.3869 hbar/J
P exact = 0.5195, Landau-Zener = 0.5232
Stokes phase = 0.5071 rad
reachable r/s at this P: 0.2562 to 0.7438
chain levels (J): 0.097002 0.194004 0.291006 0.388008
largest ladder mismatch = 4.3e-14 J
t/T_B | lower-band population | mean site | return probability
0.00 | 1.0000 | -0.000 | 1.000000
0.25 | 1.0000 | -5.954 | 0.000000
  semiclassical site at T_B/4 = -5.966
0.50 | 0.7419 | -19.434 | 0.000000
0.75 | 0.4781 | -21.220 | 0.000000
1.00 | 0.4782 | -21.475 | 0.478204
1.25 | 0.4781 | -21.220 | 0.000000
1.50 | 0.7419 | -19.434 | 0.000000
1.75 | 1.0000 | -5.954 | 0.000000
2.00 | 1.0000 | 0.000 | 1.000000
at T_B: lower part at site -0.000, upper part at -41.160
predicted upper part: site -41.236
random state, return at 2 T_B = 1.00000000
RATIO 1/3: f = 0.0951736 J, semiclassical 0.0951518 J
Bloch period = 33.0091 hbar/J
P exact = 0.5137
chain levels (J): 0.015862 0.079311 0.206209 0.269658
return probability at 1 T_B = 0.484649
return probability at 2 T_B = 0.484649
return probability at 3 T_B = 1.000000
DETUNED: f = 0.0979719 J, eps/f = 0.58918
P exact = 0.5230, plus-ladder weight = 0.8284
s | upper population | its law | return probability | its law
1 | 0.5252 | 0.5230 | 0.474834 | 0.474834
2 | 0.1606 | 0.1600 | 0.839370 | 0.839370
3 | 0.2530 | 0.2520 | 0.746963 | 0.746963
4 | 0.4610 | 0.4591 | 0.538976 | 0.538976
every check passed
```
